# Optimal displacement for force constants from noisy central force differences: a program that tests the result

```python
"""
Result under test: a force constant k = -F'(0) is estimated by
    k_h = -(F(h) - F(-h)) / (2 h)
from forces F whose errors are bounded by eps. With M = |F'''(0)|,
    best step    h* = (3 eps / M)**(1/3)
    least error  E* = (9 M / 8)**(1/3) * eps**(2/3)   (worst case).
Test system: H2, restricted Hartree-Fock, 6-31G**; one atom is displaced
by x along the bond. Hartree atomic units. The reference k and M come from
analytic (coupled-perturbed) second derivatives, not from force differences.
"""
import itertools
import numpy as np
from numpy.polynomial.chebyshev import Chebyshev
from scipy import constants
from scipy.optimize import minimize_scalar
from pyscf import gto, scf
from pyscf.grad import rhf as rhf_gradient
from pyscf.hessian import rhf as rhf_hessian

BOND = 1.4          # bond length at x = 0, bohr
X_MAX = 0.4         # largest displacement used, bohr


def run_scf(x, cycles=None):
    """Tightly converged SCF, or plain iteration stopped after 'cycles'."""
    mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, BOND + x)]],
                unit="Bohr", basis="6-31g**", verbose=0)
    mf = scf.RHF(mol)
    mf.init_guess = "1e"
    mf.conv_tol = 1e-13
    mf.conv_tol_grad = 1e-8
    if cycles is not None:
        mf.diis = None
        mf.max_cycle = cycles
    mf.kernel()
    if cycles is None:
        assert mf.converged
    return mf


def force(x, cycles=None):
    gradient = rhf_gradient.Gradients(run_scf(x, cycles)).kernel()
    return -gradient[1, 2]


def analytic_force_constant(x):
    return rhf_hessian.Hessian(run_scf(x)).kernel()[1, 1, 2, 2]


# Smooth representation of the computed forces, checked off its nodes
F = Chebyshev.interpolate(lambda xs: np.array([force(x) for x in xs]),
                          16, domain=[-X_MAX, X_MAX])
interpolation_error = max(abs(F(x) - force(x))
                          for x in (-0.31, -0.013, 0.022, 0.27))
assert interpolation_error < 2e-8

# Reference force constant and its curvature from analytic Hessians
d = 0.06
k_m2, k_m1, k_ref, k_p1, k_p2 = [analytic_force_constant(j * d)
                                 for j in (-2, -1, 0, 1, 2)]
V4 = (-k_m2 + 16 * k_m1 - 30 * k_ref + 16 * k_p1 - k_p2) / (12 * d**2)
M = abs(V4)

print("H2, RHF/6-31G**, one atom displaced along the bond")
print(f"bond length                     {BOND:.2f} bohr")
print(f"force at x = 0                  {F(0.0):.5f} hartree/bohr")
print(f"analytic force constant k       {k_ref:.6f} hartree/bohr^2")
print(f"M from analytic Hessians        {M:.4f} hartree/bohr^4")
print(f"interpolation error of forces   {interpolation_error:.1e} hartree/bohr")


def central(h):
    return -(F(h) - F(-h)) / (2 * h)


# Truncation error without added noise
print("Truncation error, no added noise (hartree/bohr^2)")
for h in (0.05, 0.10):
    measured = central(h) - k_ref
    predicted = V4 * h**2 / 6
    print(f" h = {h:.2f} bohr: measured {measured:.4e}, formula {predicted:.4e}")
    assert abs(measured / predicted - 1) < 0.02


def worst_error(h, eps):
    """Largest error over all extreme choices of the two force errors."""
    return max(abs(-((F(h) + a * eps) - (F(-h) + b * eps)) / (2 * h) - k_ref)
               for a, b in itertools.product((-1, 1), repeat=2))


def best_step(error_function):
    """Numerical minimum over the step, searched in log(h)."""
    res = minimize_scalar(lambda u: error_function(np.exp(u)),
                          bounds=(np.log(1e-3), np.log(X_MAX)),
                          method="bounded", options={"xatol": 1e-7})
    return np.exp(res.x), res.fun


# Optimal step and error for three noise levels
noise_levels = np.array([1e-6, 1e-5, 1e-4])
steps, errors = [], []
print("Worst case: eps (hartree/bohr), step (bohr), error (hartree/bohr^2)")
for eps in noise_levels:
    h_num, e_num = best_step(lambda h: worst_error(h, eps))
    h_formula = (3 * eps / M) ** (1 / 3)
    e_formula = (9 * M / 8) ** (1 / 3) * eps ** (2 / 3)
    print(f" eps = {eps:.0e}: searched step {h_num:.5f}, error {e_num:.4e}")
    print(f"              formula  step {h_formula:.5f}, error {e_formula:.4e}")
    assert abs(h_num / h_formula - 1) < 0.01
    assert abs(e_num / e_formula - 1) < 0.01
    steps.append(h_num)
    errors.append(e_num)
slope_h = np.polyfit(np.log(noise_levels), np.log(steps), 1)[0]
slope_e = np.polyfit(np.log(noise_levels), np.log(errors), 1)[0]
print(f"fitted exponent of the step     {slope_h:.4f}")
print(f"fitted exponent of the error    {slope_e:.4f}")
assert abs(slope_h - 1 / 3) < 0.003
assert abs(slope_e - 2 / 3) < 0.003

# Main case in detail
eps = noise_levels[1]
h_best, e_best = steps[1], errors[1]
truncation = abs(central(h_best) - k_ref)
noise = e_best - truncation
bohr = constants.physical_constants["Bohr radius"][0]
hartree = constants.physical_constants["Hartree energy"][0]
print(f"Main case, eps = {eps:.0e} hartree/bohr")
print(f" truncation part                {truncation:.4e} hartree/bohr^2")
print(f" noise part                     {noise:.4e} hartree/bohr^2")
print(f" noise / truncation             {noise / truncation:.3f}")
print(f" best step                      {h_best * bohr * 1e10:.5f} angstrom")
print(f" least error                    {e_best * hartree / bohr**2:.3f} N/m")
print(f" least error relative to k      {100 * e_best / k_ref:.3f} percent")
assert abs(noise / truncation - 2) < 0.03

# Cost of a wrong step
for factor in (0.5, 2.0, 5.0):
    ratio = worst_error(factor * h_best, eps) / e_best
    expected = (factor**2 + 2 / factor) / 3
    print(f" step times {factor:.1f}: error times {ratio:.3f},"
          f" formula {expected:.3f}")
    assert abs(ratio / expected - 1) < 0.02

# Independent random noise, sampled
sigma = eps
rng = np.random.default_rng(7)
noise_plus, noise_minus = sigma * rng.standard_normal((2, 200000))


def sampled_rms(h):
    estimate = -((F(h) + noise_plus) - (F(-h) + noise_minus)) / (2 * h)
    return np.sqrt(np.mean((estimate - k_ref) ** 2))


h_rms, e_rms = best_step(sampled_rms)
h_rms_formula = (3 * sigma / M) ** (1 / 3)
e_rms_formula = np.sqrt(3) / 2 * sigma / h_rms_formula
print(f"Random noise, standard deviation {sigma:.0e} hartree/bohr")
print(f" best step: sampled {h_rms:.5f}, formula {h_rms_formula:.5f} bohr")
print(f" rms error: sampled {e_rms:.4e}, formula {e_rms_formula:.4e}"
      " hartree/bohr^2")
assert abs(h_rms / h_rms_formula - 1) < 0.02
assert abs(e_rms / e_rms_formula - 1) < 0.02

# Smooth force error: self-consistency stopped after a fixed cycle count
CYCLES = 2
biases = []
print(f"SCF stopped after {CYCLES} plain cycles (hartree/bohr^2)")
for h in (0.01, 0.02):
    error_plus = force(h, CYCLES) - F(h)
    error_minus = force(-h, CYCLES) - F(-h)
    bias = -(error_plus - error_minus) / (2 * h)
    bound = max(abs(error_plus), abs(error_minus)) / h
    biases.append(bias)
    print(f" h = {h:.2f} bohr: bias {bias:.4e}, independent bound {bound:.4e}")
    assert abs(bias) < 0.5 * bound
print(f" force error at h = {h:.2f} bohr   {error_plus:.4e} hartree/bohr")
assert abs(biases[0] / biases[1] - 1) < 0.05

print("no test failed")
```

Printed output:

```
H2, RHF/6-31G**, one atom displaced along the bond
bond length                     1.40 bohr
force at x = 0                  -0.00624 hartree/bohr
analytic force constant k       0.388777 hartree/bohr^2
M from analytic Hessians        4.3737 hartree/bohr^4
interpolation error of forces   9.1e-13 hartree/bohr
Truncation error, no added noise (hartree/bohr^2)
 h = 0.05 bohr: measured 1.8264e-03, formula 1.8224e-03
 h = 0.10 bohr: measured 7.3530e-03, formula 7.2895e-03
Worst case: eps (hartree/bohr), step (bohr), error (hartree/bohr^2)
 eps = 1e-06: searched step 0.00882, error 1.7009e-04
              formula  step 0.00882, error 1.7009e-04
 eps = 1e-05: searched step 0.01900, error 7.8957e-04
              formula  step 0.01900, error 7.8947e-04
 eps = 1e-04: searched step 0.04089, error 3.6662e-03
              formula  step 0.04093, error 3.6644e-03
fitted exponent of the step     0.3331
fitted exponent of the error    0.6668
Main case, eps = 1e-05 hartree/bohr
 truncation part                2.6313e-04 hartree/bohr^2
 noise part                     5.2643e-04 hartree/bohr^2
 noise / truncation             2.001
 best step                      0.01005 angstrom
 least error                    1.229 N/m
 least error relative to k      0.203 percent
 step times 0.5: error times 1.417, formula 1.417
 step times 2.0: error times 1.668, formula 1.667
 step times 5.0: error times 8.527, formula 8.467
Random noise, standard deviation 1e-05 hartree/bohr
 best step: sampled 0.01899, formula 0.01900 bohr
 rms error: sampled 4.5539e-04, formula 4.5580e-04 hartree/bohr^2
SCF stopped after 2 plain cycles (hartree/bohr^2)
 h = 0.01 bohr: bias -3.9429e-03, independent bound 4.9906e-01
 h = 0.02 bohr: bias -3.9428e-03, independent bound 2.5152e-01
 force error at h = 0.02 bohr   -4.8727e-03 hartree/bohr
no test failed
```
